**Classical spin dynamics with the factor $\beta\omega/(1-e^{-\beta\omega})$ against linear spin-wave theory**

The program examines the low-temperature relation $S_{\rm LSWT}(q,\omega)\simeq f(\beta\omega)S_{\rm cl}(q,\omega)$ with $f(x)=x/(1-e^{-x})$, where $\omega$ is the energy gained by the magnet and $\beta=1/kT$. The model is an easy-axis antiferromagnetic ring with exchange $J$, anisotropy $D$ and spin length $S$. It asserts that the magnon energies agree with a numerical Jacobian of the full equations of motion, and that the one-magnon weights agree with a diagonalization in an oscillator basis. It also asserts the predicted failure of the factor for a two-magnon operator. Three window formulas are compared with explicit Fourier sums: the Hann bias, the logarithmic growth of the rectangular-window excess, and the elastic weight under a Hann window. A nonlinear simulation at 2, 4 and 8 K then asserts energy conservation, bounds on the deviation of the mean weights from spin-wave theory, and an energy shift that grows by a factor between 1.5 and 3 from 4 to 8 K. The output shows a mean corrected weight of 0.98 of the spin-wave value at 2 K, with a statistical error of about 1%; linear extrapolation from 2 and 4 K to zero temperature gives 1.00, with a statistical error of at least 1%.

## Verification by program

```python
# Result under test: for one-magnon scattering the classical structure factor
# times f(x) = x/(1-exp(-x)), x = energy/kT, equals linear spin-wave theory
# (LSWT) at low temperature; window effects on the corrected spectrum.
# Model: H = J sum (SxSx + SySy + D SzSz) on a ring, J > 0, D > 1, spin length S.
# Energies in meV, times in hbar/meV. Simulated and LSWT weights are Sxx + Syy
# integrated over positive energies only.
import numpy as np
from scipy import constants as const

KB = const.k / const.e * 1e3
HBAR_PS = const.hbar / const.e * 1e15
J, S, D, N = 1.0, 2.5, 1.2, 16
ANISO = J * np.array([1.0, 1.0, D])
REPLICAS, STEP, STRIDE, SAMPLES = 600, 0.04, 2, 500
DT = STEP * STRIDE
LENGTH = DT * SAMPLES


def factor(x):
    x = np.asarray(x, float)
    a = np.abs(x)
    safe = np.where(a < 1e-12, 1.0, a)
    pos = np.where(a < 1e-12, 1.0, safe / -np.expm1(-safe))
    return pos * np.where(x < 0, np.exp(-a), 1.0)


def stiffness(q):
    return 2*J*S*(D + np.cos(q)), 2*J*S*(D - np.cos(q))


def magnon(q):
    a, b = stiffness(q)
    return np.sqrt(a * b)


def lswt_weight(q, kT):
    a, b = stiffness(q)
    return S * np.sqrt(b / a) / -np.expm1(-magnon(q) / kT)


print(f"J = {J:.1f} meV, S = {S:.1f}, D = {D:.1f}, sites = {N}")
print(f"replicas = {REPLICAS}, time step = {STEP:.2f} hbar/meV")
print(f"record length L = {LENGTH:.1f} hbar/meV = {LENGTH*HBAR_PS:.2f} ps")
print(f"bin width = {2*np.pi/LENGTH:.4f} meV, Nyquist = {np.pi/DT:.2f} meV")

# --- Magnon energies from the Jacobian of the full equations of motion ---
n_small = 8
neel = np.zeros((n_small, 3))
neel[:, 2] = S * (-1.0) ** np.arange(n_small)


def velocity(flat):
    s = flat.reshape(-1, 3)
    field = ANISO * (np.roll(s, 1, 0) + np.roll(s, -1, 0))
    return np.cross(field, s).ravel()


eps = 1e-3
jac = np.array([(velocity(neel.ravel() + eps*e) - velocity(neel.ravel() - eps*e))
                / (2*eps) for e in np.eye(3*n_small)]).T
found = np.sort(np.linalg.eigvals(jac).imag)[-n_small:]
expected = np.sort(magnon(2*np.pi*np.arange(n_small)/n_small))
assert np.allclose(found, expected, atol=1e-5)

# --- Quantum weights of one mode by diagonalization in a Fock basis ---


def position_matrix(n):
    low = np.diag(np.sqrt(np.arange(1, n)), 1)
    return (low + low.T) / np.sqrt(2), low


q_test = 0.75 * np.pi
a_q, b_q = stiffness(q_test)
w_q = magnon(q_test)
kT_mode = w_q / 1.5
x_mat, low = position_matrix(80)
p_mat = 1j * (low.T - low) / np.sqrt(2)
e_lev, vec = np.linalg.eigh(0.5 * (a_q * x_mat @ x_mat + b_q * p_mat @ p_mat))
pop = np.exp(-(e_lev - e_lev[0]) / kT_mode)
pop /= pop.sum()
trans = np.abs(vec.conj().T @ x_mat @ vec) ** 2 * pop[None, :]
gain = e_lev[:, None] > e_lev[None, :]
up, down = 2*S*trans[gain].sum(), 2*S*trans[~gain].sum()
classical_line = S * kT_mode / a_q
assert abs(up / (classical_line * factor(1.5)) - 1) < 1e-6
assert abs(down / (classical_line * factor(-1.5)) - 1) < 1e-6
assert abs(up / lswt_weight(q_test, kT_mode) - 1) < 1e-6
print(f"mode q=0.75pi, energy/kT=1.5: classical line {classical_line:.4f}")
print(f"  quantum weights: gain {up:.4f}, loss {down:.4f}")

# --- Two-magnon operator: the same factor fails ---


def pair_weights(kT, e1=2, e2=3):
    nodes, wts = np.polynomial.hermite_e.hermegauss(3)
    wts = wts / wts.sum()
    t = 2*np.pi*np.arange(16)/16

    def paths(e):
        c, s = np.cos(e*t), np.sin(e*t)
        return np.sqrt(kT/e) * (nodes[:, None, None]*c
                                + nodes[None, :, None]*s).reshape(9, 16)
    prob = np.outer(wts, wts).ravel()
    amp = np.fft.fft(paths(e1)[:, None] * paths(e2)[None], axis=-1) / 16
    classical = np.sum(np.outer(prob, prob) * np.abs(amp[..., e1+e2])**2)
    n = 24
    x = position_matrix(n)[0]
    lev = (e1*np.arange(n)[:, None] + e2*np.arange(n)[None, :]).ravel()
    p = np.exp(-lev / kT)
    p /= p.sum()
    mask = (lev[:, None] - lev[None, :]) == e1 + e2
    quantum = np.sum(np.kron(x, x)**2 * p[None, :] * mask)
    return float(factor((e1+e2)/kT)) * classical, quantum


for kT_pair in (1.0, 0.25):
    corrected, quantum = pair_weights(kT_pair)
    n1, n2 = 1/np.expm1(2/kT_pair), 1/np.expm1(3/kT_pair)
    rule = float(factor(5/kT_pair)) * kT_pair**2 / (6*(1+n1)*(1+n2))
    assert abs(corrected/quantum/rule - 1) < 1e-6
    assert corrected < 0.8 * quantum
    print(f"pair 2+3 meV, kT={kT_pair:.2f} meV: corrected {corrected:.4f},"
          f" quantum {quantum:.4f}")
    print(f"  ratio {corrected/quantum:.4f}, low-T limit {kT_pair*5/6:.4f}")

# --- Window formulas, tested on explicit Fourier transforms of pure lines ---


def corrected_line(energy, kT, dt, hann):
    n = int(round(LENGTH / dt))
    j = np.arange(n)
    win = np.sin(np.pi*j/n)**2 if hann else np.ones(n)
    spec = np.abs(np.fft.fft(win*np.exp(1j*energy*dt*j)))**2 / (n*np.sum(win**2))
    return np.sum(spec * factor(2*np.pi*np.fft.fftfreq(n, dt) / kT))


e0 = 2*np.pi*31.5/LENGTH
kT_win = e0 / 2
h = 1e-3
curv = float(factor(2+h) - 2*factor(2) + factor(2-h)) / h**2
bias = corrected_line(e0, kT_win, 0.04, True) - float(factor(2))
bias_rule = 0.5 * curv * 4*np.pi**2 / (3*LENGTH**2*kT_win**2)
assert abs(bias/bias_rule - 1) < 0.03
print(f"Hann bias, line {e0:.4f} meV, energy/kT=2: {bias:.3e}")
print(f"  second-moment rule: {bias_rule:.3e}")

kT_cold = 2.0 * KB
true_sum = float(factor(e0/kT_cold) + factor(-e0/kT_cold))
excess = {}
for dt in (0.04, 0.01):
    for hann in (False, True):
        total = sum(corrected_line(s*e0, kT_cold, dt, hann) for s in (1, -1))
        excess[dt, hann] = total/true_sum - 1
    print(f"2 K, sampling {dt:.2f} hbar/meV: excess rectangular"
          f" {100*excess[dt, False]:.3f} %, Hann {100*excess[dt, True]:.1e} %")
growth = excess[0.01, False] - excess[0.04, False]
growth_rule = 2*(1-np.cos(e0*LENGTH))/(np.pi*LENGTH*e0)*np.log(4)
assert abs(growth/growth_rule - 1) < 0.03
assert abs(excess[0.01, True]) < 1e-4
print(f"  growth {100*growth:.3f} %, logarithmic rule {100*growth_rule:.3f} %")

elastic = corrected_line(0.0, kT_cold, DT, True)
x1 = 2*np.pi/(LENGTH*kT_cold)
assert abs(elastic - (2/3 + x1/6/np.tanh(x1/2))) < 1e-9
print(f"elastic line under Hann at 2 K: weight {elastic:.4f} instead of 1")

# --- Full nonlinear classical simulation; arrays are (component, cell, replica) ---


def field_on_even(odd):
    field = odd.copy()
    field[:, 1:] += odd[:, :-1]
    field[:, 0] += odd[:, -1]
    field *= ANISO[:, None, None]
    return field


def field_on_odd(even):
    field = even.copy()
    field[:, :-1] += even[:, 1:]
    field[:, -1] += even[:, 0]
    field *= ANISO[:, None, None]
    return field


def heat_bath(field, kT, rng):
    size = np.sqrt(np.sum(field**2, axis=0))
    nx, ny, nz = -field / size
    kappa = S * size / kT
    r = rng.random(size.shape)
    c = 1 + np.log(r + (1-r)*np.exp(-2*kappa)) / kappa
    s = np.sqrt(np.maximum(0, 1-c*c))
    phi = 2*np.pi*rng.random(size.shape)
    u, v = s*np.cos(phi), s*np.sin(phi)
    perp = np.sqrt(ny**2 + nz**2)
    a, b = nz/perp, -ny/perp
    return S * np.array([c*nx + v*(ny*b - nz*a),
                         c*ny + u*a - v*nx*b,
                         c*nz + u*b + v*nx*a])


def rotate(spin, field, time):
    # Exact rotation of each spin about its field, which is fixed meanwhile.
    hx, hy, hz = field
    sx, sy, sz = spin
    size2 = hx*hx + hy*hy + hz*hz
    size = np.sqrt(size2)
    angle = size*time
    co = np.cos(angle)
    si = np.sin(angle) / size
    along = (hx*sx + hy*sy + hz*sz) * (1-co) / size2
    out = np.empty_like(spin)
    out[0] = sx*co + hx*along + si*(hy*sz - hz*sy)
    out[1] = sy*co + hy*along + si*(hz*sx - hx*sz)
    out[2] = sz*co + hz*along + si*(hx*sy - hy*sx)
    return out


def simulate(kT):
    rng = np.random.default_rng(7)
    even = np.zeros((3, N//2, REPLICAS))
    odd = np.zeros_like(even)
    even[2], odd[2] = S, -S
    for _ in range(60):
        even = heat_bath(field_on_even(odd), kT, rng)
        odd = heat_bath(field_on_odd(even), kT, rng)
    start = np.sum(even*field_on_even(odd), axis=(0, 1))
    record = np.empty((N, SAMPLES, REPLICAS), complex)
    plane = np.empty((N, REPLICAS), complex)
    for k in range(SAMPLES):
        plane[0::2] = even[0] + 1j*even[1]
        plane[1::2] = odd[0] + 1j*odd[1]
        record[:, k] = np.fft.fft(plane, axis=0) / np.sqrt(N)
        # Symmetric splitting; adjacent half steps of the even spins are merged.
        even = rotate(even, field_on_even(odd), STEP/2)
        for sub in range(STRIDE):
            odd = rotate(odd, field_on_odd(even), STEP)
            last = sub == STRIDE - 1
            even = rotate(even, field_on_even(odd), STEP/2 if last else STEP)
    end = np.sum(even*field_on_even(odd), axis=(0, 1))
    assert np.max(np.abs(end/start - 1)) < 1e-9
    return record


def spectrum(record, hann):
    win = np.sin(np.pi*np.arange(SAMPLES)/SAMPLES)**2 if hann else np.ones(SAMPLES)
    power = np.empty((N, SAMPLES))
    for i in range(N):
        amp = np.fft.fft(win[:, None]*record[i], axis=0)
        power[i] = np.mean(amp.real**2 + amp.imag**2, axis=1)
    power *= DT / (2*np.pi*np.sum(win**2))
    # Reversing q and energy together leaves Sxx + Syy; then average over +-q.
    power = 0.5*(power + np.roll(power[::-1, ::-1], 1, axis=(0, 1)))
    return 0.5*(power + np.roll(power[::-1], 1, axis=0))


energy = 2*np.pi*np.fft.fftfreq(SAMPLES, DT)
positive = energy > 0
bin_width = 2*np.pi/LENGTH
q_all = 2*np.pi*np.arange(N)/N
mean_ratio, mean_shift = {}, {}
for kelvin in (2, 4, 8):
    kT = kelvin * KB
    record = simulate(kT)
    spec = spectrum(record, True)
    raw = spec[:, positive].sum(axis=1) * bin_width
    good = (spec*factor(energy/kT))[:, positive].sum(axis=1) * bin_width
    center = (spec*energy)[:, positive].sum(axis=1) * bin_width / raw
    target = lswt_weight(q_all, kT)
    mean_ratio[kelvin] = np.mean(good/target)
    mean_shift[kelvin] = np.mean(center/magnon(q_all) - 1)
    small = kT/(J*S*S)
    assert abs(mean_ratio[kelvin] - 1) < 1.5*small + 0.02
    print(f"{kelvin} K: kT = {kT:.4f} meV, kT/(J S^2) = {small:.4f}")
    print(f"  mean weight/LSWT: raw {np.mean(raw/target):.4f},"
          f" corrected {mean_ratio[kelvin]:.4f}")
    print(f"  mean energy shift from LSWT: {100*mean_shift[kelvin]:.2f} %")
    if kelvin == 2:
        assert np.max(np.abs(good/target - 1)) < 0.10
        assert np.mean(raw/target) < 0.5
        for i in (0, 4, 6, 8):
            print(f"  q={q_all[i]/np.pi:.2f}pi: energy {center[i]:.3f}"
                  f" (LSWT {magnon(q_all[i]):.3f}) meV,"
                  f" weight {good[i]:.3f} (LSWT {target[i]:.3f})")
        box = spectrum(record, False) * factor(energy/kT)
        tail = energy > 20
        tail_hann = np.sum((spec*factor(energy/kT))[:, tail]) * bin_width
        tail_box = np.sum(box[:, tail]) * bin_width
        assert tail_box > 10*tail_hann
        print(f"  corrected weight above 20 meV, share of total:"
              f" rectangular {tail_box/good.sum():.2e},"
              f" Hann {tail_hann/good.sum():.2e}")
    del record

assert mean_shift[8] < mean_shift[4] < mean_shift[2] < 0
assert 1.5 < mean_shift[8]/mean_shift[4] < 3.0
limit = 2*mean_ratio[2] - mean_ratio[4]
assert abs(limit - 1) < 0.05
print(f"corrected weight/LSWT extrapolated to T=0: {limit:.4f}")
print(f"rough statistical error of mean ratios: {1/np.sqrt(N*REPLICAS):.4f}")
print("all tests passed")
```

Printed output:

```
J = 1.0 meV, S = 2.5, D = 1.2, sites = 16
replicas = 600, time step = 0.04 hbar/meV
record length L = 40.0 hbar/meV = 26.33 ps
bin width = 0.1571 meV, Nyquist = 39.27 meV
mode q=0.75pi, energy/kT=1.5: classical line 3.2784
  quantum weights: gain 6.3300, loss 1.4124
pair 2+3 meV, kT=1.00 meV: corrected 0.2097, quantum 0.3043
  ratio 0.6893, low-T limit 0.8333
pair 2+3 meV, kT=0.25 meV: corrected 0.0521, quantum 0.2501
  ratio 0.2083, low-T limit 0.2083
Hann bias, line 4.9480 meV, energy/kT=2: 7.614e-05
  second-moment rule: 7.614e-05
2 K, sampling 0.04 hbar/meV: excess rectangular 1.487 %, Hann 2.4e-08 %
2 K, sampling 0.01 hbar/meV: excess rectangular 2.382 %, Hann 2.4e-08 %
  growth 0.895 %, logarithmic rule 0.892 %
elastic line under Hann at 2 K: weight 1.0228 instead of 1
2 K: kT = 0.1723 meV, kT/(J S^2) = 0.0276
  mean weight/LSWT: raw 0.0377, corrected 0.9786
  mean energy shift from LSWT: -1.63 %
  q=0.00pi: energy 3.240 (LSWT 3.317) meV, weight 0.738 (LSWT 0.754)
  q=0.50pi: energy 5.927 (LSWT 6.000) meV, weight 2.404 (LSWT 2.500)
  q=0.75pi: energy 4.773 (LSWT 4.848) meV, weight 4.708 (LSWT 4.918)
  q=1.00pi: energy 3.241 (LSWT 3.317) meV, weight 8.309 (LSWT 8.292)
  corrected weight above 20 meV, share of total: rectangular 4.12e-03, Hann 3.65e-10
4 K: kT = 0.3447 meV, kT/(J S^2) = 0.0552
  mean weight/LSWT: raw 0.0750, corrected 0.9565
  mean energy shift from LSWT: -3.26 %
8 K: kT = 0.6894 meV, kT/(J S^2) = 0.1103
  mean weight/LSWT: raw 0.1482, corrected 0.9104
  mean energy shift from LSWT: -6.99 %
corrected weight/LSWT extrapolated to T=0: 1.0007
rough statistical error of mean ratios: 0.0102
all tests passed
```
